# Unscreening, Core–Valence Exchange–Correlation, and the Nonlinear Core Correction: verification in Python

```python
"""
Result under test: unscreening a pseudopotential replaces
    D[n_v] = E_xc[n_c + n_v] - E_xc[n_v]
by its tangent at the reference valence density n0. With delta = n_v - n0,
the energy error (true minus unscreened) is
    R = int_0^1 dt (1-t) <delta| f_xc[n_c+n0+t*delta] - f_xc[n0+t*delta] |delta>.
A model core m kept in E_xc (nonlinear core correction) replaces the second
kernel by f_xc[m+n0+t*delta]. For wave functions with a frozen core the
core-valence energy is exactly linear in the valence density matrix.
n_c: core density, n_v: valence density, f_xc: second derivative of E_xc.
System: nonrelativistic Sr, core 1s..4p, valence 5s; orbitals held fixed.
Internal work is in Hartree atomic units; output is in eV and pm.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from pyscf import gto, dft
from pyscf.dft import libxc
from pyscf.fci import cistring, direct_spin1

EV = constants.physical_constants["Hartree energy in eV"][0]
PM = constants.physical_constants["Bohr radius"][0] * 1e12
XC = "lda,vwn"

# ---------- Sr atom in an even-tempered Gaussian basis ----------
basis = []
for l, count, smallest in ((0, 19, 0.015), (1, 13, 0.03), (2, 9, 0.15)):
    basis += [[l, [smallest * 2.6**k, 1.0]] for k in range(count)]
mol = gto.M(atom="Sr 0 0 0", basis={"Sr": basis}, verbose=0)
mf = dft.RKS(mol)
mf.xc = XC
mf.grids.level = 4
mf.conv_tol = 1e-9
mf.max_cycle = 100
mf.kernel()
assert mf.converged
core_orbitals = mf.mo_coeff[:, :18]
valence_orbital = mf.mo_coeff[:, 18]

# ---------- radial spin densities and quadrature ----------
x, wx = np.polynomial.legendre.leggauss(600)
lo, hi = np.log(1e-6), np.log(30.0)
r = np.exp(0.5 * (hi - lo) * x + 0.5 * (hi + lo))
weight = 0.5 * (hi - lo) * wx * 4 * np.pi * r**3


def orbital_values(radius, direction=(0.0, 0.0, 1.0)):
    points = np.outer(np.atleast_1d(radius), direction)
    return mol.eval_gto("GTOval_sph", points)


def core_total(radius):
    return 2 * np.sum((orbital_values(radius) @ core_orbitals)**2, axis=1)


oblique = np.array([1.0, 2.0, 2.0]) / 3
trial_r = np.array([0.5, 2.0, 4.0])
assert np.allclose(orbital_values(trial_r) @ valence_orbital,
                   orbital_values(trial_r, oblique) @ valence_orbital,
                   atol=1e-5)  # the valence orbital is an s orbital
n_core = core_total(r)
s_density = (orbital_values(r) @ valence_orbital)**2
core = np.array([n_core / 2, n_core / 2])
ref = np.array([s_density, s_density])
none = np.zeros_like(core)
core_count = weight @ n_core
valence_count = weight @ ref.sum(0)
assert abs(core_count - 36) < 1e-4 and abs(valence_count - 2) < 1e-4


def functional(density, code=XC, order=1):
    result = libxc.eval_xc(code, density, spin=1, deriv=order)
    energy_density = result[0] * density.sum(0)
    kernel = result[2][0] if order == 2 else None
    return energy_density, result[1][0].T, kernel


def error_by_definition(model, delta, code=XC):
    """True energy change minus the change with the tangent potential."""
    e_true1 = functional(core + ref + delta, code)[0]
    e_model1 = functional(model + ref + delta, code)[0]
    e_true0, v_true0, _ = functional(core + ref, code)
    e_model0, v_model0, _ = functional(model + ref, code)
    tangent = np.sum((v_true0 - v_model0) * delta, axis=0)
    return weight @ (e_true1 - e_model1 - e_true0 + e_model0 - tangent)


def kernel_form(model, density, delta, code=XC):
    f = (functional(core + density, code, 2)[2]
         - functional(model + density, code, 2)[2])
    return (f[:, 0] * delta[0]**2 + 2 * f[:, 1] * delta[0] * delta[1]
            + f[:, 2] * delta[1]**2)


def error_integrand(model, delta, code=XC):
    """Kernel remainder; t = 1-s^3 removes the end-point singularity."""
    nodes, weights = np.polynomial.legendre.leggauss(24)
    total = np.zeros_like(r)
    for s, w in zip((nodes + 1) / 2, weights / 2):
        total += w * 3 * s**5 * kernel_form(
            model, ref + (1 - s**3) * delta, delta, code)
    return total


# ---------- full energies on the three-dimensional grid ----------
gamma_core_spin = core_orbitals @ core_orbitals.T
gamma_s = np.outer(valence_orbital, valence_orbital)
gamma_core = np.array([gamma_core_spin, gamma_core_spin])
gamma_ref = np.array([gamma_s, gamma_s])
h_bare = mf.get_hcore()


def trace(operator, gamma):
    return np.einsum("sij,sji->", operator, gamma)


def interaction(gamma):
    """Hartree plus xc energy, and its spin-resolved potential."""
    coulomb = mf.get_j(mol, gamma.sum(0))
    _, exc, vxc = mf._numint.nr_uks(mol, mf.grids, XC, gamma)
    energy = 0.5 * np.sum(coulomb * gamma.sum(0)) + exc
    return energy, np.asarray(vxc) + coulomb


u_full0, v_full0 = interaction(gamma_core + gamma_ref)
u_val0, v_val0 = interaction(gamma_ref)
h_two = np.array([h_bare, h_bare])
ionic_potential = h_two + v_full0 - v_val0


def exact_exchange(gamma):
    k = np.asarray(mf.get_k(mol, gamma))
    return -0.5 * trace(k, gamma), -k


ex_full0, vx_full0 = exact_exchange(gamma_core + gamma_ref)
ex_val0, vx_val0 = exact_exchange(gamma_ref)
ex_core = exact_exchange(gamma_core)[0]

print("System: Sr, LDA (Slater + VWN), nonrelativistic, fixed orbitals")
print(f"Basis functions: {mol.nao_nr()}")
print(f"Core electrons (integrated): {core_count:.5f}")
print(f"Valence electrons (integrated): {valence_count:.5f}")
print(f"5s orbital energy: {mf.mo_energy[18] * EV:.3f} eV")

states = {
    "spin-averaged Sr+": (np.array([-0.5 * s_density, -0.5 * s_density]),
                          np.array([0.5 * gamma_s, 0.5 * gamma_s])),
    "spin-polarised Sr+": (np.array([0 * s_density, -s_density]),
                           np.array([gamma_s, 0 * gamma_s])),
}
errors = {}
for name, (delta, gamma_v) in states.items():
    defined = error_by_definition(none, delta)
    derived = weight @ error_integrand(none, delta)
    assert abs(defined - derived) * EV < 2e-4
    change = gamma_v - gamma_ref
    u_full1 = interaction(gamma_core + gamma_v)[0]
    u_val1 = interaction(gamma_v)[0]
    ip_true = trace(h_two, change) + u_full1 - u_full0
    ip_unscreened = trace(ionic_potential, change) + u_val1 - u_val0
    # two different numerical grids limit the agreement
    assert abs(ip_true - ip_unscreened - derived) * EV < 2e-3
    exchange_only = error_by_definition(none, delta, "lda,")
    assert exchange_only > 0
    ex_full1 = exact_exchange(gamma_core + gamma_v)[0]
    ex_val1 = exact_exchange(gamma_v)[0]
    exact_error = (ex_full1 - ex_val1 - ex_full0 + ex_val0
                   - trace(vx_full0 - vx_val0, change))
    assert abs(exact_error) * EV < 1e-6
    small = 0.02
    quadratic = 0.5 * weight @ kernel_form(none, ref, delta)
    scaled = error_by_definition(none, small * delta) / small**2
    assert abs(scaled / quadratic - 1) < 0.03  # cubic term is of order small
    errors[name] = derived
    print(f"--- {name} ---")
    print(f"Ionisation energy, true frozen core: {ip_true * EV:.4f} eV")
    print(f"Ionisation energy, unscreened: {ip_unscreened * EV:.4f} eV")
    print(f"Error R from definition: {defined * EV:.4f} eV")
    print(f"Error R from kernel integral: {derived * EV:.4f} eV")
    print(f"Exchange-only part of R: {exchange_only * EV:.4f} eV")
    print(f"Quadratic estimate of R: {quadratic * EV:.4f} eV")
    print(f"Exact-exchange error, size: {abs(exact_error) * EV:.6f} eV")
assert errors["spin-polarised Sr+"] > errors["spin-averaged Sr+"]


# ---------- smooth partial cores ----------
def partial_core(radius):
    """A*sin(B*r)/r inside, true core outside; value and slope match."""
    step = 1e-4
    left, value, right = core_total(
        np.array([radius - step, radius, radius + step]))
    log_slope = radius * (right - left) / (2 * step * value)
    y = brentq(lambda z: z / np.tan(z) - 1 - log_slope, 1e-6, np.pi - 1e-6)
    inside = value * radius * np.sin(y * r / radius) / (np.sin(y) * r)
    density = np.where(r < radius, inside, n_core)
    return np.array([density / 2, density / 2])


def removed_attraction(model):
    difference = functional(model + ref)[1] - functional(ref)[1]
    return -weight @ np.sum(difference * ref, axis=0)


print("--- partial cores, error left for spin-polarised Sr+ ---")
delta = states["spin-polarised Sr+"][0]
full_error = errors["spin-polarised Sr+"]
integrand = error_integrand(none, delta)
for ratio in (1, 3, 10):
    overlap = (n_core >= ratio * ref.sum(0)) & (r < 10)
    radius = r[np.flatnonzero(overlap)[-1]]
    model = partial_core(radius)
    left_over = error_by_definition(model, delta)
    assert abs(left_over - weight @ error_integrand(model, delta)) * EV < 2e-4
    assert abs(left_over) < abs(full_error)
    outside = (weight * (r > radius)) @ integrand / full_error
    lost = removed_attraction(model)
    assert lost > 0
    print(f"Last grid point with core/valence ratio >= {ratio}: r_p = {radius * PM:.1f} pm")
    print(f"  error left: {left_over * EV:.4f} eV")
    print(f"  share of uncorrected R from grid points beyond r_p: {100 * outside:.1f} %")
    print(f"  attraction lost in QMC, 5s2: {lost * EV:.3f} eV")
assert abs(error_by_definition(core, delta)) * EV < 1e-9

# ---------- size of core-valence exchange ----------
cv_exact = ex_full0 - ex_core - ex_val0
cv_local = weight @ (functional(core + ref, "lda,")[0]
                     - functional(core, "lda,")[0]
                     - functional(ref, "lda,")[0])
assert cv_exact < 0 and cv_local < 0
print("--- core-valence exchange energy, 5s2 ---")
print(f"Exact exchange: {cv_exact * EV:.3f} eV")
print(f"Local exchange: {cv_local * EV:.3f} eV")
print(f"Attraction lost in QMC, full core: "
      f"{removed_attraction(core) * EV:.3f} eV")

# ---------- correlated valence states with a frozen core ----------
rng = np.random.default_rng(7)
norb, ncore = 6, 2
nval = norb - ncore
h = rng.normal(size=(norb, norb))
h = h + h.T
factors = rng.normal(size=(5, norb, norb))
factors = factors + factors.transpose(0, 2, 1)
eri = np.einsum("kpq,krs->pqrs", factors, factors)
c, v = slice(0, ncore), slice(ncore, norb)
core_field = (2 * np.einsum("pqii->pq", eri[:, :, c, c])
              - np.einsum("piiq->pq", eri[:, c, c, :]))
energy_core = 2 * np.trace(h[c, c]) + np.trace(core_field[c, c])
worst = 0.0
for nelec in ((1, 1), (2, 1), (2, 2)):
    selections = []
    for n in nelec:
        strings = np.asarray(cistring.make_strings(range(norb), n + ncore))
        mask = 2**ncore - 1
        selections.append(np.flatnonzero((strings & mask) == mask))
    state = rng.normal(size=tuple(len(sel) for sel in selections))
    state /= np.linalg.norm(state)
    all_nelec = tuple(n + ncore for n in nelec)
    shape = tuple(cistring.num_strings(norb, n) for n in all_nelec)
    embedded = np.zeros(shape)
    embedded[np.ix_(*selections)] = state
    e_all = direct_spin1.energy(h, eri, embedded, norb, all_nelec)
    e_bare = direct_spin1.energy(h[v, v].copy(), eri[v, v, v, v].copy(),
                                 state, nval, nelec)
    gamma = direct_spin1.make_rdm1(state, nval, nelec)
    linear = energy_core + np.sum(core_field[v, v] * gamma)
    worst = max(worst, abs(e_all - e_bare - linear))
assert worst < 1e-8
print("--- frozen core with random correlated valence states ---")
print(f"Largest departure from linearity: {worst:.1e} (model energy units)")
print("ALL CHECKS PASSED")
```

Output:

```
System: Sr, LDA (Slater + VWN), nonrelativistic, fixed orbitals
Basis functions: 103
Core electrons (integrated): 36.00000
Valence electrons (integrated): 2.00000
5s orbital energy: -3.588 eV
--- spin-averaged Sr+ ---
Ionisation energy, true frozen core: 6.1316 eV
Ionisation energy, unscreened: 6.0493 eV
Error R from definition: 0.0823 eV
Error R from kernel integral: 0.0823 eV
Exchange-only part of R: 0.0718 eV
Quadratic estimate of R: 0.0662 eV
Exact-exchange error, size: 0.000000 eV
--- spin-polarised Sr+ ---
Ionisation energy, true frozen core: 5.9664 eV
Ionisation energy, unscreened: 5.8241 eV
Error R from definition: 0.1423 eV
Error R from kernel integral: 0.1423 eV
Exchange-only part of R: 0.2312 eV
Quadratic estimate of R: 0.0976 eV
Exact-exchange error, size: 0.000000 eV
--- partial cores, error left for spin-polarised Sr+ ---
Last grid point with core/valence ratio >= 1: r_p = 151.0 pm
  error left: 0.0136 eV
  share of uncorrected R from grid points beyond r_p: 34.2 %
  attraction lost in QMC, 5s2: 1.220 eV
Last grid point with core/valence ratio >= 3: r_p = 133.3 pm
  error left: 0.0067 eV
  share of uncorrected R from grid points beyond r_p: 53.9 %
  attraction lost in QMC, 5s2: 1.550 eV
Last grid point with core/valence ratio >= 10: r_p = 117.3 pm
  error left: 0.0039 eV
  share of uncorrected R from grid points beyond r_p: 67.8 %
  attraction lost in QMC, 5s2: 1.813 eV
--- core-valence exchange energy, 5s2 ---
Exact exchange: -2.559 eV
Local exchange: -3.519 eV
Attraction lost in QMC, full core: 3.236 eV
--- frozen core with random correlated valence states ---
Largest departure from linearity: 1.2e-14 (model energy units)
ALL CHECKS PASSED
```
